# Inverse-cube Thomas-Fermi tail of a point charge in two dimensions: test program

```python
"""
Result under test: a point charge e at height d from an ideal 2D carrier gas
gives, in linearized Thomas-Fermi theory, the in-plane potential energy
    U(r) = C * integral_0^inf q J0(q r) exp(-q d) / (q + qs) dq
         -> C (1 + qs d) / (qs^2 r^3)   at large r.
C = e^2/(4 pi eps), qs = 2 pi C D = screening wavenumber, D = dn/dmu.
Magnitudes are used; an acceptor attracts holes. Units: nm and meV.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import j0, j1, y0, struve, ellipkm1

# ---------- rough typical parameters of a Ge/SiGe heavy-hole gas ----------
mass, eps_r = 0.07, 16.0
density_cm2 = 6e11
d, width, gate = 20.0, 15.0, 60.0      # nm
temperature = 4.2                      # K
n = density_cm2 * 1e-14                # nm^-2
C = const.e / (4*np.pi*const.epsilon_0*eps_r) * 1e12       # meV nm


def state_density(m):
    """States per meV and nm^2, two spins."""
    return m*const.m_e/(np.pi*const.hbar**2) * const.e*1e-3*1e-18


D = state_density(mass)
qs = 2*np.pi*C*D
kF = np.sqrt(2*np.pi*n)
EF = n/D
kB = const.k/const.e*1e3               # meV/K

# State counting in a periodic square box
L = 10000.0
imax = int(kF*L/(2*np.pi)) + 2
i = np.arange(-imax, imax+1)
E_conv = const.hbar**2/(2*mass*const.m_e)*1e18/const.e*1e3  # meV nm^2
energies = E_conv*(2*np.pi/L)**2*(i[:, None]**2 + i[None, :]**2)
counted = 2*np.count_nonzero(energies < EF)/L**2
assert abs(counted/n - 1) < 5e-3       # boundary error of a finite box


# ---------- scaled potential f(x, a): U = C qs f(qs r, qs d) ----------
def dipole_sum(x, a):
    def g(t):
        return np.exp(-t)*(t+a)/(x*x+(t+a)**2)**1.5
    return quad(g, 0, np.inf, epsabs=0, epsrel=1e-10, limit=200)[0]


def closed_form(x):
    return 1/x - np.pi/2*(struve(0, x) - y0(x))


for x in (0.5, 2.0, 10.0):
    assert abs(dipole_sum(x, 0.0)/closed_form(x) - 1) < 1e-7


# Self-consistency in real space: bare charge plus rings of induced charge
def rebuilt(x, a, f):
    def ring(s):
        k = ellipkm1(((x-s)/(x+s))**2)
        return f(s)*s*2*k/(np.pi*(x+s))
    cuts = [0.0, x, x+5, 400.0]
    induced = sum(quad(ring, lo, hi, limit=200, epsabs=1e-9, epsrel=1e-7)[0]
                  for lo, hi in zip(cuts[:-1], cuts[1:]))
    return 1/np.hypot(x, a) - induced


ring_error = 0.0
for x in (0.5, 2.0):
    ring_error = max(ring_error,
                     abs(rebuilt(x, 0.0, closed_form)/closed_form(x) - 1))
    ring_error = max(ring_error, abs(
        rebuilt(x, 3.0, lambda s: dipole_sum(s, 3.0))/dipole_sum(x, 3.0) - 1))
assert ring_error < 1e-3               # rings beyond 400 are cut off

# Total induced charge in units of minus the impurity charge
total_charge = quad(lambda x: x*dipole_sum(x, 3.0), 0, np.inf,
                    epsabs=1e-8, epsrel=1e-7, limit=200)[0]
assert abs(total_charge - 1) < 1e-5

# Bounds on the ratio to the cubic tail, high-precision closed form
mp.mp.dps = 30
bound_rows = []
for x in (5, 10, 50, 200):
    X = mp.mpf(x)
    val = 1/X - mp.pi/2*(mp.struveh(0, X) - mp.bessely(0, X))
    ratio = float(val*X**3)
    assert 1 - 9/x**2 < ratio < 1
    bound_rows.append((x, ratio, 1 - 9/x**2))


# ---------- sheet kernels in q space, with and without gates ----------
def open_kernel(q):
    return np.exp(-q*d)/(q+qs)


def one_gate(q):
    return (np.sinh(q*(gate-d))/np.sinh(q*gate)
            / (q*(1+1/np.tanh(q*gate))/2 + qs))


def two_gates(q):
    return (np.sinh(q*(gate-d))/np.sinh(q*gate)
            / (q/np.tanh(q*gate) + qs))


def sheet_solution(q, below, above, dz=0.05):
    """Finite differences for the Poisson equation, zero at both ends."""
    nb, na = round(below/dz), round(above/dz)
    size = nb + na - 1
    band = np.zeros((3, size))
    band[0, 1:] = band[2, :-1] = -1/dz**2
    band[1] = 2/dz**2 + q*q
    band[1, nb-1] += 2*qs/dz
    rhs = np.zeros(size)
    rhs[nb-1+round(d/dz)] = 2/dz
    return solve_banded((1, 1), band, rhs)[nb-1]


q_test = 0.05
for kernel, lo, hi in ((open_kernel, 400, 400), (one_gate, 400, gate),
                       (two_gates, gate, gate)):
    assert abs(sheet_solution(q_test, lo, hi)/kernel(q_test) - 1) < 1e-4

# ---------- Hankel inversion by composite Gauss quadrature ----------
nodes, weights = np.polynomial.legendre.leggauss(20)


def composite(top, panels):
    h = top/panels
    mid = (np.arange(panels)+0.5)*h
    return ((mid[:, None] + h/2*nodes).ravel(),
            np.tile(weights*h/2, panels))


qg, wg = composite(3.0, 3000)


def invert(kernel, r):
    return C*np.sum(wg*qg*kernel(qg)*j0(qg*r))


def U(r, height):
    return C*qs*dipole_sum(qs*r, qs*height)


def tail(r, height):
    return C*(1+qs*height)/(qs**2*r**3)


for r in (0.0, 50.0, 200.0, 1000.0):
    assert abs(invert(open_kernel, r)/U(r, d) - 1) < 1e-6
a = qs*d
for r in (100.0, 400.0, 1000.0):
    low = 1 - 1.5*(a**3+3*a**2+6*a+6)/(1+a)/(qs*r)**2
    assert low < invert(open_kernel, r)/tail(r, d) < 1

# A gate changes the amplitude; two symmetric gates remove the cubic tail
far = 3000.0
gate_tail = C*(1-d/gate)/(2*(qs+1/(2*gate))**2*far**3)
assert abs(invert(one_gate, far)/gate_tail - 1) < 0.01
two_gate_ratio = abs(invert(two_gates, 600.0))/U(600.0, d)
assert two_gate_ratio < 1e-4


# ---------- finite thickness: lowest state of a hard-wall well ----------
def form_factor(q):
    x = q*width
    s = x*x + 4*np.pi**2
    return (3*x + 8*np.pi**2/x + 32*np.pi**4*np.expm1(-x)/(x*x*s))/s


z = (np.arange(1000)+0.5)/1000*width - width/2
prob = 2/width*np.cos(np.pi*z/width)**2*(width/1000)
grid_F = prob @ np.exp(-0.1*np.abs(z[:, None]-z[None, :])) @ prob
assert abs(grid_F/form_factor(0.1) - 1) < 1e-4


def cumulative(s):
    return 0.5 + s/width + np.sin(2*np.pi*s/width)/(2*np.pi)


spread = 2*quad(lambda s: cumulative(s)*(1-cumulative(s)),
                -width/2, width/2)[0]


def thick_kernel(q):
    u = q*width/2
    source = np.sinh(u)/u*np.pi**2/(np.pi**2+u*u)
    return source*np.exp(-q*d)/(q+qs*form_factor(q))


thick_factor = (1/qs + d - spread)/(1/qs + d)
assert abs(invert(thick_kernel, far)/tail(far, d)/thick_factor - 1) < 0.01

# ---------- exchange correction to the compressibility ----------
hole = quad(lambda x: (j1(x)/x)**2, 0, 200, limit=1000)[0]


def exchange_density(nn):
    return -C*np.sqrt(2*np.pi*nn)*hole*nn


step = n*1e-3
curvature = (exchange_density(n+step) - 2*exchange_density(n)
             + exchange_density(n-step))/step**2
exchange_share = C*kF/(np.pi*n)*D
assert abs(-curvature*D/exchange_share - 1) < 1e-3
length_x = (1-exchange_share)/qs
exchange_factor = length_x*(length_x+d)/((1/qs)*(1/qs+d))


# ---------- Lindhard response and Friedel oscillations ----------
def lindhard_numeric(q):
    def strip(ky):
        b = np.sqrt(kF**2-ky**2)
        return np.log(abs((q+2*b)/(q-2*b)))
    cuts = [0.0, kF]
    if q < 2*kF:
        cuts.insert(1, np.sqrt(kF**2-q*q/4))
    return 2/(np.pi*q)*sum(quad(strip, lo, hi, limit=200)[0]
                           for lo, hi in zip(cuts[:-1], cuts[1:]))


for q in (0.7*kF, 1.5*kF):
    assert abs(lindhard_numeric(q) - 1) < 1e-5
assert abs(lindhard_numeric(3*kF) - (1-np.sqrt(1-4/9))) < 1e-6


def friedel_amplitude(r, height):
    return C*qs*np.exp(-2*kF*height)/((2*kF+qs)**2*r**2)


def lindhard_minus_tf(r, height):
    s, w = composite(np.sqrt(40/height), 2500)
    q = 2*kF + s*s
    g = 1 - s*np.sqrt(s*s+4*kF)/q
    diff = 1/(q+qs*g) - 1/(q+qs)
    return C*np.sum(w*2*s*q*np.exp(-q*height)*diff*j0(q*r))


for phase, sign in ((np.pi/2, -1), (3*np.pi/2, 1)):
    r = (2*np.pi*60+phase)/(2*kF)
    ratio = lindhard_minus_tf(r, 3.0)/friedel_amplitude(r, 3.0)
    assert abs(ratio*sign - 1) < 0.05  # next term is smaller by r^(-1/2)
r_cross = brentq(lambda r: friedel_amplitude(r, 0)-tail(r, 0), 1, 1e5)

# Thermal damping of the oscillation
kT = kB*temperature
X = 2*np.pi*kT*r_cross*kF/(2*EF)
damping = X/np.sinh(X)
e = np.linspace(-30*kT, 30*kT, 20001)
wave = np.exp(2j*(np.sqrt((EF+e)/E_conv)-kF)*r_cross)
average = np.sum(wave/(4*kT*np.cosh(e/(2*kT))**2))*(e[1]-e[0])
assert abs(abs(average)/damping - 1) < 0.01


# ---------- temperature in the compressibility ----------
def thermal_factor(T):
    return 1 - np.exp(-EF/(kB*T))


t77 = kB*77
mu = t77*np.log(np.expm1(EF/t77))


def filled(m):
    return quad(lambda E: D/(np.exp((E-m)/t77)+1), 0, m+40*t77,
                epsabs=1e-14, epsrel=1e-11, limit=200)[0]


assert abs(filled(mu)/n - 1) < 1e-7
slope = (filled(mu+0.01)-filled(mu-0.01))/0.02
assert abs(slope/D/thermal_factor(77) - 1) < 1e-4

qs_heavy = 2*np.pi*C*state_density(0.09)
heavy_factor = (1+qs_heavy*d)/qs_heavy**2/((1+qs*d)/qs**2)
core = brentq(lambda r: U(r, 0)-EF, 0.01, 100)


def exponent(r, height):
    return -np.log(U(r*1.001, height)/U(r/1.001, height))/(2*np.log(1.001))


# ---------- printed numbers ----------
print(f"mass {mass} m_e, permittivity {eps_r}, density {density_cm2:.1e} cm^-2")
print(f"acceptor distance {d} nm, well width {width} nm, T {temperature} K")
print(f"Coulomb constant C = {C:.2f} meV nm")
print(f"density of states D = {D*1e17:.3e} eV^-1 cm^-2")
print(f"Fermi energy = {EF:.2f} meV; kT = {kT:.3f} meV")
print(f"kF = {kF:.4f} nm^-1; 2 kF = {2*kF:.4f} nm^-1")
print(f"qs = {qs:.4f} nm^-1; 1/qs = {1/qs:.3f} nm; qs*d = {qs*d:.3f}")
print(f"tail coefficient, in plane = {C/qs**2:.1f} meV nm^3")
print(f"tail coefficient, d=20 nm = {C*(1+qs*d)/qs**2:.1f} meV nm^3")
print(f"real-space rebuild: largest relative error = {ring_error:.1e}")
print(f"total induced charge / (-impurity charge) = {total_charge:.6f}")
print("in plane: x=qs*r, U/tail, lower bound 1-9/x^2")
for x, ratio, low in bound_rows:
    print(f"  {x:4d}  {ratio:.5f}  {low:.5f}")
print(f"d=20 nm, r=0: U = {U(0, d):.4f} meV; bare = {C/d:.3f} meV")
for height in (d, 0.0):
    print(f"d={height:.0f} nm: r(nm), bare, U, tail (meV), U/tail, exponent")
    for r in (20.0, 50.0, 100.0, 200.0, 400.0):
        print(f"  {r:4.0f} {C/np.hypot(r, height):.4f} {U(r, height):.3e} "
              f"{tail(r, height):.3e} {U(r, height)/tail(r, height):.4f} "
              f"{exponent(r, height):.3f}")
print(f"in plane: U equals Fermi energy at r = {core:.2f} nm")
print(f"in plane: leading Friedel amplitude = cubic tail at r = {r_cross:.1f} nm")
print(f"  thermal damping of the oscillation there = {damping:.3f}")
print(f"d=20 nm, r=100 nm: leading Friedel amplitude / tail = "
      f"{friedel_amplitude(100, d)/tail(100, d):.2e}")
print(f"thickness: mean carrier separation across well = {spread:.3f} nm")
print(f"  tail factor from thickness, d=20 nm = {thick_factor:.3f}")
print(f"zero thickness: exchange share of inverse compressibility = {exchange_share:.3f}")
print(f"  test-charge tail factor from exchange, zero thickness, d=20 nm = {exchange_factor:.3f}")
print(f"tail factor for mass 0.09, d=20 nm = {heavy_factor:.3f}")
print(f"one gate at {gate:.0f} nm: U(gated)/U(open), d=20 nm")
for r in (50.0, 100.0, 200.0, 400.0):
    print(f"  r={r:.0f} nm: {invert(one_gate, r)/U(r, d):.4f}")
print(f"two gates at 60 nm, r=600 nm: |U|/U(open) = {two_gate_ratio:.1e}")
print(f"one subband: loss of dn/dmu at 4.2 K = {np.exp(-EF/kT):.1e}")
print(f"one subband: dn/dmu relative to D at 77 K = {thermal_factor(77):.4f}")
print("OK")
```

Output:

```
mass 0.07 m_e, permittivity 16.0, density 6.0e+11 cm^-2
acceptor distance 20.0 nm, well width 15.0 nm, T 4.2 K
Coulomb constant C = 90.00 meV nm
density of states D = 2.924e+13 eV^-1 cm^-2
Fermi energy = 20.52 meV; kT = 0.362 meV
kF = 0.1942 nm^-1; 2 kF = 0.3883 nm^-1
qs = 0.1654 nm^-1; 1/qs = 6.048 nm; qs*d = 3.307
tail coefficient, in plane = 3291.7 meV nm^3
tail coefficient, d=20 nm = 14177.3 meV nm^3
real-space rebuild: largest relative error = 2.6e-04
total induced charge / (-impurity charge) = 1.000000
in plane: x=qs*r, U/tail, lower bound 1-9/x^2
     5  0.78994  0.64000
    10  0.92592  0.91000
    50  0.99644  0.99640
   200  0.99978  0.99977
d=20 nm, r=0: U = 0.8996 meV; bare = 4.500 meV
d=20 nm: r(nm), bare, U, tail (meV), U/tail, exponent
    20 3.1819 4.046e-01 1.772e+00 0.2283 1.205
    50 1.6712 7.690e-02 1.134e-01 0.6780 2.350
   100 0.8825 1.267e-02 1.418e-02 0.8934 2.789
   200 0.4478 1.720e-03 1.772e-03 0.9708 2.942
   400 0.2247 2.199e-04 2.215e-04 0.9925 2.985
d=0 nm: r(nm), bare, U, tail (meV), U/tail, exponent
    20 4.4999 2.716e-01 4.115e-01 0.6602 2.472
    50 1.8000 2.367e-02 2.633e-02 0.8988 2.821
   100 0.9000 3.192e-03 3.292e-03 0.9697 2.942
   200 0.4500 4.081e-04 4.115e-04 0.9920 2.984
   400 0.2250 5.133e-05 5.143e-05 0.9980 2.996
in plane: U equals Fermi energy at r = 2.15 nm
in plane: leading Friedel amplitude = cubic tail at r = 67.8 nm
  thermal damping of the oscillation there = 0.917
d=20 nm, r=100 nm: leading Friedel amplitude / tail = 1.45e-04
thickness: mean carrier separation across well = 3.100 nm
  tail factor from thickness, d=20 nm = 0.881
zero thickness: exchange share of inverse compressibility = 0.271
  test-charge tail factor from exchange, zero thickness, d=20 nm = 0.683
tail factor for mass 0.09, d=20 nm = 0.738
one gate at 60 nm: U(gated)/U(open), d=20 nm
  r=50 nm: 0.7367
  r=100 nm: 0.3282
  r=200 nm: 0.0904
  r=400 nm: 0.0726
two gates at 60 nm, r=600 nm: |U|/U(open) = 9.6e-10
one subband: loss of dn/dmu at 4.2 K = 2.4e-25
one subband: dn/dmu relative to D at 77 K = 0.9546
OK
```
